# Stability of uniform polarization against modulation in an antiferroelectric Landau model: test program

```python
# Result under test: for the energy density
#   f = a P^2/2 + b P^4/4 - g (P')^2/2 + h (P'')^2/2 - E P,   D = g^2/(4h), 0 < a < D,
# the uniform state becomes locally stable against modulation at
#   P^2 = (D - a)/(3b),   E = P (2a + D)/3,
# and, with modulation restricted to one direction, this is a continuous
# transition at fixed field only for a > 29 D/38.
# Units: P in uC/cm2, E in MV/cm, lengths in nm, energy density in J/cm3
# (1 MV/cm times 1 uC/cm2 is 1 J/cm3); a and D in MV cm/uC.
import numpy as np
from scipy.constants import epsilon_0
from scipy.optimize import brentq, minimize_scalar, root

a, D, b = 0.012, 0.020, 3.0e-6
period = 2.5
q0 = 2 * np.pi / period
g, h = 2 * D / q0**2, D / q0**4


def threshold(a_value, D_value=D, b_value=b):
    """Derived formula: polarization and field at the stability limit."""
    P = np.sqrt((D_value - a_value) / (3 * b_value))
    return P, P * (2 * a_value + D_value) / 3


# ---- Test 1: stability limit from the Hessian of the energy on a ring ----
periods_in_ring, points = 10, 200
dx = periods_in_ring * period / points
eye = np.eye(points)
second_diff = (np.roll(eye, 1, axis=0) + np.roll(eye, -1, axis=0) - 2 * eye) / dx**2
gradient_hessian = g * second_diff + h * second_diff @ second_diff


def local_energy(P, a_value):
    return a_value * P**2 / 2 + b * P**4 / 4


def uniform_polarization(E, a_value):
    step = 0.01
    def force(P):
        return (local_energy(P + step, a_value)
                - local_energy(P - step, a_value)) / (2 * step) - E
    return brentq(force, -1.0, 300.0, xtol=1e-11)


def ring_modes(E, a_value):
    P, step = uniform_polarization(E, a_value), 0.1
    curvature = (local_energy(P + step, a_value) + local_energy(P - step, a_value)
                 - 2 * local_energy(P, a_value)) / step**2
    return np.linalg.eigh(curvature * eye + gradient_hessian)


for ratio in (0.3, 0.6, 0.9):
    a_test = ratio * D
    E_ring = brentq(lambda E: ring_modes(E, a_test)[0][0], 0.0, 2.0, xtol=1e-8)
    P_ring = uniform_polarization(E_ring, a_test)
    P_formula, E_formula = threshold(a_test)
    assert abs(P_ring / P_formula - 1) < 1e-3   # ring and grid discretization
    assert abs(E_ring / E_formula - 1) < 1e-3
    assert ring_modes(0.9 * E_ring, a_test)[0][0] < 0
    assert ring_modes(1.1 * E_ring, a_test)[0][0] > 0
    soft_mode = ring_modes(E_ring, a_test)[1][:, 0]
    assert np.argmax(np.abs(np.fft.rfft(soft_mode))) == periods_in_ring
    if ratio == 0.6:
        P_ring_example, E_ring_example = P_ring, E_ring

P_c, E_c = threshold(a)

# ---- Nonlinear modulated state, in units P: sqrt(D/b), E: D sqrt(D/b) ----
harmonics = np.arange(1, 7)
phase = 2 * np.pi * np.arange(64) / 64
cosines = np.cos(np.outer(harmonics, phase))


def modulated_state(alpha, mean):
    """Stationary modulated state at fixed mean polarization, period optimized.

    alpha = a/D. Returns energy without the field term, field, coefficients,
    and squared wavenumber relative to q0 squared."""
    def squared_wavenumber(c):
        return np.sum(harmonics**2 * c**2) / np.sum(harmonics**4 * c**2)

    def forces(c):
        s = squared_wavenumber(c)
        P = mean + c @ cosines
        return (cosines @ (alpha * P + P**3) / len(phase)
                + c * (-s * harmonics**2 + s**2 * harmonics**4 / 2))

    start = np.zeros(len(harmonics))
    start[0] = np.sqrt(4 * (1 - alpha - 3 * mean**2) / 3)
    solution = root(forces, start, tol=1e-12)
    c = solution.x
    assert np.max(np.abs(forces(c))) < 1e-9 and c[0] > 0.5 * start[0]
    s = squared_wavenumber(c)
    P = mean + c @ cosines
    energy = (np.mean(alpha * P**2 / 2 + P**4 / 4)
              + np.sum(c**2 * (-2 * s * harmonics**2 + s**2 * harmonics**4)) / 4)
    assert energy < alpha * mean**2 / 2 + mean**4 / 4
    return energy, alpha * mean + np.mean(P**3), c, s


def reduced_threshold(alpha):
    p = np.sqrt((1 - alpha) / 3)
    return p, alpha * p + p**3


# ---- Test 2: the border between continuous and first-order transitions ----
def field_excess(alpha):
    p, e = reduced_threshold(alpha)
    return modulated_state(alpha, p * (1 - 0.002))[1] - e


border_numeric = brentq(field_excess, 0.70, 0.85, xtol=1e-7)
assert abs(border_numeric - 29 / 38) < 2e-3     # finite distance from threshold

# Above the border the modulated branch rises steadily to the threshold field.
p_high, e_high = reduced_threshold(0.9)
branch = [modulated_state(0.9, m)[1] for m in p_high * np.linspace(0.05, 0.995, 40)]
assert np.all(np.diff(branch) > 0) and branch[-1] < e_high

# ---- Example: coexistence and limit of the modulated state ----
alpha = a / D
P_unit = np.sqrt(D / b)
E_unit = D * P_unit
p_c, e_c = reduced_threshold(alpha)
top = minimize_scalar(lambda m: -modulated_state(alpha, m)[1],
                      bounds=(0.4 * p_c, 0.998 * p_c), method="bounded",
                      options={"xatol": 1e-8})
mean_top, field_top = top.x, -top.fun


def uniform_reduced(field):
    return brentq(lambda p: alpha * p + p**3 - field, 0.0, 3.0, xtol=1e-13)


def energy_difference(mean):
    energy, field, _, _ = modulated_state(alpha, mean)
    p = uniform_reduced(field)
    return (energy - field * mean) - (alpha * p**2 / 2 + p**4 / 4 - field * p)


mean_co = brentq(energy_difference, 0.4 * p_c, mean_top, xtol=1e-11)
_, field_co, coeff_co, s_co = modulated_state(alpha, mean_co)
p_co = uniform_reduced(field_co)
assert e_c < field_co < field_top
mean_at_c = brentq(lambda m: modulated_state(alpha, m)[1] - e_c, 0.3 * p_c, mean_top)
gap_at_c = energy_difference(mean_at_c) * D**2 / b
assert gap_at_c < 0                              # modulated state lower at E_c

# ---- Neglected effect 1: electrostriction (rough inputs) ----
stiffness_GPa, Q_SI = 100.0, 0.03                # GPa, m4/C2
stiffness, Q = stiffness_GPa * 1e3, Q_SI * 1e-4  # J/cm3, cm4/uC2


def modulation_curvature(P, step=0.1):
    def energy(A):
        profile = P + A * np.cos(phase)
        return (np.mean(local_energy(profile, a)) - D * A**2 / 4
                + stiffness * Q**2 * np.var(profile**2) / 2)
    return (energy(step) + energy(-step) - 2 * energy(0.0)) / step**2


P_strain = np.sqrt((D - a) / (3 * b + 4 * stiffness * Q**2))
E_strain = a * P_strain + b * P_strain**3
P_strain_numeric = brentq(modulation_curvature, 1.0, 100.0)
assert abs(P_strain_numeric / P_strain - 1) < 1e-4

# ---- Neglected effects 2 to 4: warming, electrodes, breakdown (rough inputs) ----
curie_constant, warming = 1.5e5, 25.0            # K, K
a_rise = warming / (epsilon_0 * curie_constant) / 1e10
P_warm, E_warm = threshold(a + a_rise)
thickness, screening_length = 200.0, 0.01        # nm, nm
E_electrode = 2 * screening_length / thickness * (P_c * 1e-2) / epsilon_0 / 1e8
breakdown = 1.0                                  # MV/cm
voltage = E_c * 1e8 * thickness * 1e-9

print(f"a = {a:.3f} MV cm/uC, D = {D:.3f} MV cm/uC, a/D = {alpha:.2f}")
print(f"b = {b:.2e} MV cm^5/uC^3")
print(f"modulation period = {period:.2f} nm, q0 = {q0:.4f} 1/nm")
print(f"g = {g:.4e} nm^2 MV cm/uC")
print(f"h = {h:.4e} nm^4 MV cm/uC")
print(f"threshold P^2 = {P_c**2:.2f} (uC/cm2)^2")
print(f"threshold polarization P_c = {P_c:.3f} uC/cm2 = {P_c*1e-2:.4f} C/m2")
print(f"threshold field E_c = {E_c:.4f} MV/cm = {E_c*1e8:.3e} V/m")
print(f"  linear part a P_c = {a*P_c:.4f} MV/cm")
print(f"  cubic part b P_c^3 = {b*P_c**3:.4f} MV/cm")
print(f"ring Hessian: P_c = {P_ring_example:.3f} uC/cm2, E_c = {E_ring_example:.4f} MV/cm")
print(f"first-order border a/D: formula {29/38:.4f}, numerical {border_numeric:.4f}")
print(f"modulated minus uniform energy at E_c = {gap_at_c:.4e} J/cm3")
print(f"coexistence field = {field_co*E_unit:.4f} MV/cm")
print(f"  ratio to E_c = {field_co/e_c:.4f}")
print(f"  mean P, modulated state = {mean_co*P_unit:.2f} uC/cm2")
print(f"  first-harmonic amplitude = {coeff_co[0]*P_unit:.2f} uC/cm2")
print(f"  second-harmonic amplitude = {coeff_co[1]*P_unit:.2f} uC/cm2")
print(f"  period, modulated state = {period/np.sqrt(s_co):.3f} nm")
print(f"  P, uniform state = {p_co*P_unit:.2f} uC/cm2")
print(f"upper limit of modulated state = {field_top*E_unit:.4f} MV/cm")
print(f"  ratio to E_c = {field_top/e_c:.4f}")
print(f"rough stiffness = {stiffness_GPa:.0f} GPa, rough Q = {Q_SI:.2f} m4/C2")
print(f"  3b = {3*b:.2e}, 4CQ^2 = {4*stiffness*Q**2:.2e} MV cm^5/uC^3")
print(f"  with electrostriction: P = {P_strain:.2f} uC/cm2, E = {E_strain:.4f} MV/cm")
print(f"  change of threshold field = {100*(E_strain/E_c-1):.1f} %")
print(f"rough Curie constant = {curie_constant:.1e} K, warming = {warming:.0f} K")
print(f"  rise of a = {a_rise:.5f} MV cm/uC")
print(f"  after warming: P = {P_warm:.2f} uC/cm2, E = {E_warm:.4f} MV/cm")
print(f"  change of threshold field = {100*(E_warm/E_c-1):.1f} %")
print(f"film thickness = {thickness:.0f} nm, voltage at E_c = {voltage:.2f} V")
print(f"rough effective screening length per electrode = {screening_length:.3f} nm")
print(f"  electrode voltage drop at P_c / thickness = {E_electrode:.4f} MV/cm = {100*E_electrode/E_c:.1f} % of E_c")
print(f"rough breakdown field = {breakdown:.1f} MV/cm")
print(f"  upper modulated limit without electrostriction / breakdown = {field_top*E_unit/breakdown:.2f}")
print("tests ok")
```

Printed output:

```
a = 0.012 MV cm/uC, D = 0.020 MV cm/uC, a/D = 0.60
b = 3.00e-06 MV cm^5/uC^3
modulation period = 2.50 nm, q0 = 2.5133 1/nm
g = 6.3326e-03 nm^2 MV cm/uC
h = 5.0127e-04 nm^4 MV cm/uC
threshold P^2 = 888.89 (uC/cm2)^2
threshold polarization P_c = 29.814 uC/cm2 = 0.2981 C/m2
threshold field E_c = 0.4373 MV/cm = 4.373e+07 V/m
  linear part a P_c = 0.3578 MV/cm
  cubic part b P_c^3 = 0.0795 MV/cm
ring Hessian: P_c = 29.812 uC/cm2, E_c = 0.4372 MV/cm
first-order border a/D: formula 0.7632, numerical 0.7625
modulated minus uniform energy at E_c = -2.3596e-01 J/cm3
coexistence field = 0.4616 MV/cm
  ratio to E_c = 1.0555
  mean P, modulated state = 22.10 uC/cm2
  first-harmonic amplitude = 41.01 uC/cm2
  second-harmonic amplitude = -0.92 uC/cm2
  period, modulated state = 2.508 nm
  P, uniform state = 31.01 uC/cm2
upper limit of modulated state = 0.4717 MV/cm
  ratio to E_c = 1.0788
rough stiffness = 100 GPa, rough Q = 0.03 m4/C2
  3b = 9.00e-06, 4CQ^2 = 3.60e-06 MV cm^5/uC^3
  with electrostriction: P = 25.20 uC/cm2, E = 0.3504 MV/cm
  change of threshold field = -19.9 %
rough Curie constant = 1.5e+05 K, warming = 25 K
  rise of a = 0.00188 MV cm/uC
  after warming: P = 26.07 uC/cm2, E = 0.4151 MV/cm
  change of threshold field = -5.1 %
film thickness = 200 nm, voltage at E_c = 8.75 V
rough effective screening length per electrode = 0.010 nm
  electrode voltage drop at P_c / thickness = 0.0337 MV/cm = 7.7 % of E_c
rough breakdown field = 1.0 MV/cm
  upper modulated limit without electrostriction / breakdown = 0.47
tests ok
```
